# Frenkel excitons beyond Heitler-London: Bogoliubov energies and the Tamm-Dancoff approximation: verification in Python

```python
"""
Frenkel excitons beyond the Heitler-London (HL) approximation.

H = D sum_n b+_n b_n + (1/2) sum_{n!=m} J_nm (b+_n + b_n)(b+_m + b_m)
Result under test, for bosonic b_n:  E(k) = sqrt(D^2 + 2 D J(k)),
while HL = Tamm-Dancoff (TDA) in the molecular-excitation basis: D + J(k).
D    : excitation energy of one molecule
J_nm : coupling of transition densities, J(k) its lattice Fourier sum
S    : sum over neighbours of J_0m^2
For two-level molecules (no double excitation of a site) the second-order law
E = D + J(k) - J(k)^2/(2D) + S/D is tested as well.
All quantities are in Hartree atomic units; k is in units of 1/spacing.
"""
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh
from scipy.special import zeta
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
D = 0.1
dipole = 2.0
spacing = 10.0
J1 = -2.0 * dipole**2 / spacing**3      # head-to-tail nearest neighbours


def exciton_energy(j):
    return np.sqrt(D**2 + 2.0 * D * j)


def ring_couplings(n_sites):
    """Couplings J1/d^3, d = shortest separation along the ring."""
    i = np.arange(n_sites)
    d = np.abs(i[:, None] - i[None, :])
    d = np.minimum(d, n_sites - d).astype(float)
    np.fill_diagonal(d, np.inf)
    return J1 / d**3


def ring_fourier(couplings):
    n = len(couplings)
    k = 2.0 * np.pi * np.arange(n) / n
    return np.cos(np.outer(k, np.arange(n))) @ couplings[0]


def many_body(couplings, levels):
    """Many-body H with `levels` states per site (2 = two-level molecule)."""
    n = len(couplings)
    lower = np.diag(np.sqrt(np.arange(1.0, levels)), 1)

    def on_site(op, i):
        left = sp.identity(levels**i)
        right = sp.identity(levels**(n - 1 - i))
        return sp.kron(sp.kron(left, sp.csr_matrix(op)), right, format="csr")

    x = [on_site(lower + lower.T, i) for i in range(n)]
    number = sum(on_site(lower.T @ lower, i) for i in range(n))
    h = D * number
    for i in range(n):
        for j in range(i):
            h = h + couplings[i, j] * (x[i] @ x[j])
    return h.toarray(), x, number


def two_level_gap(couplings, sign):
    """Exciton energy at k=0 (sign=1) or k=pi (sign=-1), by diagonalization."""
    h, x, _ = many_body(couplings, 2)
    energies, states = eigh(h)
    vacuum = np.zeros(len(h))
    vacuum[0] = 1.0
    wave = sum(sign**i * (x[i] @ vacuum) for i in range(len(x)))
    wave = wave / np.linalg.norm(wave)
    index = np.argmax(np.abs(states.T @ wave))
    return energies[index] - energies[0]


def response_matrix(a, b):
    return np.block([[a, b], [-b, -a]])


# --- Test 1: three coupled bosons in a truncated Fock space ---------------
ring3 = ring_couplings(3)
j3 = ring_fourier(ring3)
e3 = exciton_energy(j3)
h, x, number = many_body(ring3, 12)
levels3, states3 = eigh(h, subset_by_index=[0, 3])
gaps3 = levels3[1:] - levels3[0]
assert np.allclose(gaps3, np.sort(e3), atol=1e-8)
shift3 = 0.5 * np.sum(e3 - D)
assert abs(levels3[0] - shift3) < 1e-8
population3 = states3[:, 0] @ (number @ states3[:, 0]) / 3
assert abs(population3 - np.mean((e3 - D)**2 / (4 * D * e3))) < 1e-7
amplitude = states3[:, 1] @ (sum(x) @ states3[:, 0])
strength3 = amplitude**2 / 3
assert abs(strength3 - D / e3[0]) < 1e-6

# --- Test 2: HL block, TDA and full response on a ring --------------------
ring8 = ring_couplings(8)
j8 = ring_fourier(ring8)
h8, _, number8 = many_body(ring8, 2)
one = np.where(np.abs(number8.diagonal() - 1.0) < 1e-12)[0]
hl_block = np.linalg.eigvalsh(h8[np.ix_(one, one)])
tda = np.linalg.eigvalsh(D * np.eye(8) + ring8)
assert np.allclose(hl_block, tda, atol=1e-12)
assert np.allclose(hl_block, np.sort(D + j8), atol=1e-12)
roots = np.linalg.eigvals(response_matrix(D * np.eye(8) + ring8, ring8))
assert np.max(np.abs(roots.imag)) < 1e-7
positive = np.sort(roots.real[roots.real > 0])
assert np.allclose(positive, np.sort(exciton_energy(j8)), atol=1e-8)

# Boson model: H is unbounded below (no ground state) once D + 2 J(k) < 0
critical_scale = D / (2.0 * np.max(-j8))
for factor, stable in ((0.99, True), (1.01, False)):
    c = factor * critical_scale * ring8
    r = np.linalg.eigvals(response_matrix(D * np.eye(8) + c, c))
    assert (np.max(np.abs(r.imag)) < 1e-6) == stable

# --- Test 3: antiresonant coupling inside each molecule -------------------
a_mol = 0.105
b_mol = np.sqrt(a_mol**2 - D**2)        # chosen to keep the same D
w, vec = np.linalg.eig(np.array([[a_mol, b_mol], [-b_mol, -a_mol]]))
top = np.argmax(w.real)
X, Y = vec[:, top].real
dressing = (X + Y)**2 / (X**2 - Y**2)
assert abs(w[top].real - D) < 1e-12
assert abs(dressing - (a_mol - b_mol) / D) < 1e-12
bare8 = ring8 / dressing
r = np.linalg.eigvals(response_matrix(a_mol * np.eye(8) + bare8,
                                      b_mol * np.eye(8) + bare8))
assert np.max(np.abs(r.imag)) < 1e-7
assert np.allclose(np.sort(r.real[r.real > 0]),
                   np.sort(exciton_energy(j8)), atol=1e-8)
whole_tda8 = np.linalg.eigvalsh(a_mol * np.eye(8) + bare8)
assert np.max(np.abs(whole_tda8 - hl_block)) > 1e-3

# --- Test 4: second-order law for two-level molecules ---------------------
S8 = np.sum(ring8[0]**2)
scale = 0.02
for sign, jk in ((1, j8[0]), (-1, j8[4])):
    even = 0.5 * (two_level_gap(scale * ring8, sign)
                  + two_level_gap(-scale * ring8, sign)) - D
    second = even / scale**2
    assert abs(second - (-jk**2 / (2 * D) + S8 / D)) < 2e-3 * S8 / D

ring10 = ring_couplings(10)
j10 = ring_fourier(ring10)[0]
S10 = np.sum(ring10[0]**2)
two_level10 = two_level_gap(ring10, 1)
hl10, boson10 = D + j10, exciton_energy(j10)
second10 = D + j10 - j10**2 / (2 * D) + S10 / D
assert abs(two_level10 - hl10) < abs(two_level10 - boson10)

# --- Infinite chain -------------------------------------------------------
n = np.arange(1, 20001)


def chain_j(k):
    return 2.0 * J1 * np.sum(np.cos(k * n) / n**3)


assert abs(chain_j(0.0) - 2 * J1 * zeta(3)) < 1e-10
assert abs(chain_j(np.pi) + 1.5 * J1 * zeta(3)) < 1e-10
k_grid = (np.arange(400) + 0.5) * np.pi / 400
j_grid = np.array([chain_j(k) for k in k_grid])
e_grid = exciton_energy(j_grid)
S = 2.0 * J1**2 * zeta(6)
assert abs(np.mean(j_grid**2) - S) < 1e-8
ground_shift = 0.5 * np.mean(e_grid - D)
population = np.mean((e_grid - D)**2 / (4 * D * e_grid))
J0 = chain_j(0.0)
E0 = exciton_energy(J0)
u = (D + E0) / (2 * np.sqrt(D * E0))
v = (E0 - D) / (2 * np.sqrt(D * E0))
dipole_limit = np.sqrt(D * spacing**3 / (8 * zeta(3)))

# --- Test 5: many equally coupled two-level molecules ---------------------


def equal_coupling_gap(n_mol, total):
    """Symmetric sector as one spin n_mol/2; each pair couples total/(n-1)."""
    s = n_mol / 2.0
    m = np.arange(-s, s + 0.5)
    step = 0.5 * np.sqrt(s * (s + 1) - m[:-1] * (m[:-1] + 1))
    sx = np.diag(step, 1) + np.diag(step, -1)
    hs = D * np.diag(m) + total / (2 * (n_mol - 1)) * (
        4 * sx @ sx - n_mol * np.eye(n_mol + 1))
    e = np.linalg.eigvalsh(hs)
    return e[1] - e[0]


sizes = (10, 100, 1000)
equal_gaps = [equal_coupling_gap(size, J0) for size in sizes]
errors = [gap - E0 for gap in equal_gaps]
assert 9.0 < errors[1] / errors[2] < 11.0
assert abs(errors[2]) < 0.01 * abs(D + J0 - E0)

# --- Output ---------------------------------------------------------------
print("INFINITE CHAIN (Hartree atomic units)")
print(f"D = {D:.4f} Ha, dipole = {dipole:.1f} a.u., spacing = {spacing:.1f} bohr")
print(f"nearest-neighbour J1 = {J1:.6f} Ha")
for name, k in (("0", 0.0), ("pi/2", np.pi / 2), ("pi", np.pi)):
    j = chain_j(k)
    e = exciton_energy(j)
    print(f"k={name}: J(k) = {j:.6f} Ha, HL = {D + j:.6f} Ha")
    print(f"  Bogoliubov E = {e:.6f} Ha, E-HL = {e - D - j:.6f} Ha")
print(f"E(0) = {E0 * HARTREE_EV:.4f} eV, HL(0) = {(D + J0) * HARTREE_EV:.4f} eV")
print(f"E(0)-HL(0) = {(E0 - D - J0) * HARTREE_EV:.4f} eV")
print(f"k=0: u = {u:.6f}, v = {v:.6f}, v^2 = {v * v:.6f}")
print(f"k=0: squared amplitude D/E = {D / E0:.6f} (HL: 1)")
print(f"ground-state shift per molecule = {ground_shift:.4e} Ha")
print(f"its leading term -S/(4D) = {-S / (4 * D):.4e} Ha")
print(f"virtual population per molecule = {population:.4e}")
print(f"k=0: -J^2/(2D) = {-J0**2 / (2 * D):.6f} Ha, S/D = {S / D:.6f} Ha")
print(f"largest stable dipole = {dipole_limit:.4f} a.u.")
print("THREE BOSONS, FOCK-SPACE DIAGONALIZATION")
print("gaps = " + ", ".join(f"{g:.6f}" for g in gaps3) + " Ha")
print("formula = " + ", ".join(f"{g:.6f}" for g in np.sort(e3)) + " Ha")
print(f"ground shift = {levels3[0]:.6e} Ha, formula = {shift3:.6e} Ha")
print(f"k=0 strength = {strength3:.6f}, D/E = {D / e3[0]:.6f}")
print("INTRAMOLECULAR ANTIRESONANT COUPLING")
print(f"a = {a_mol:.6f} Ha, b = {b_mol:.6f} Ha, (X+Y)^2 = {dressing:.6f}")
print(f"bare J0(k=0) of chain = {J0 / dressing:.6f} Ha")
print(f"whole-aggregate TDA at k=0 = {a_mol + J0 / dressing:.6f} Ha")
print("TEN TWO-LEVEL MOLECULES ON A RING, k=0")
print(f"J(0) = {j10:.6f} Ha, S/D = {S10 / D:.6f} Ha")
print(f"diagonalization = {two_level10:.6f} Ha")
print(f"HL = {hl10:.6f} Ha, boson formula = {boson10:.6f} Ha")
print(f"two-level second-order law = {second10:.6f} Ha")
print("EQUALLY COUPLED TWO-LEVEL MOLECULES, same J(0) as chain")
for size, gap, err in zip(sizes, equal_gaps, errors):
    print(f"N={size}: gap = {gap:.6f} Ha, gap - boson = {err:.3e} Ha")
print("ALL CHECKS PASSED")
```

It prints:

```
INFINITE CHAIN (Hartree atomic units)
D = 0.1000 Ha, dipole = 2.0 a.u., spacing = 10.0 bohr
nearest-neighbour J1 = -0.008000 Ha
k=0: J(k) = -0.019233 Ha, HL = 0.080767 Ha
  Bogoliubov E = 0.078444 Ha, E-HL = -0.002323 Ha
k=pi/2: J(k) = 0.001803 Ha, HL = 0.101803 Ha
  Bogoliubov E = 0.101787 Ha, E-HL = -0.000016 Ha
k=pi: J(k) = 0.014425 Ha, HL = 0.114425 Ha
  Bogoliubov E = 0.113512 Ha, E-HL = -0.000913 Ha
E(0) = 2.1346 eV, HL(0) = 2.1978 eV
E(0)-HL(0) = -0.0632 eV
k=0: u = 1.007377, v = -0.121693, v^2 = 0.014809
k=0: squared amplitude D/E = 1.274799 (HL: 1)
ground-state shift per molecule = -3.4617e-04 Ha
its leading term -S/(4D) = -3.2555e-04 Ha
virtual population per molecule = 3.7918e-03
k=0: -J^2/(2D) = -0.001850 Ha, S/D = 0.001302 Ha
largest stable dipole = 3.2247 a.u.
THREE BOSONS, FOCK-SPACE DIAGONALIZATION
gaps = 0.082462, 0.107703, 0.107703 Ha
formula = 0.082462, 0.107703, 0.107703 Ha
ground shift = -1.065648e-03 Ha, formula = -1.065648e-03 Ha
k=0 strength = 1.212678, D/E = 1.212678
INTRAMOLECULAR ANTIRESONANT COUPLING
a = 0.105000 Ha, b = 0.032016 Ha, (X+Y)^2 = 0.729844
bare J0(k=0) of chain = -0.026352 Ha
whole-aggregate TDA at k=0 = 0.078648 Ha
TEN TWO-LEVEL MOLECULES ON A RING, k=0
J(0) = -0.018907 Ha, S/D = 0.001302 Ha
diagonalization = 0.080599 Ha
HL = 0.081093 Ha, boson formula = 0.078859 Ha
two-level second-order law = 0.080608 Ha
EQUALLY COUPLED TWO-LEVEL MOLECULES, same J(0) as chain
N=10: gap = 0.079188 Ha, gap - boson = 7.447e-04 Ha
N=100: gap = 0.078518 Ha, gap - boson = 7.457e-05 Ha
N=1000: gap = 0.078451 Ha, gap - boson = 7.463e-06 Ha
ALL CHECKS PASSED
```
